# Fano Factors of Disordered Interfaces and Diffusive Conductors: One-Half Versus One-Third: verification in Python

```python
"""
Result under test: a thin, strongly reflecting disordered sheet has
transmission eigenvalues T = 1/(1+gamma^2) with gamma spread evenly about
zero, hence density (g/pi) T^(-3/2) (1-T)^(-1/2) and Fano factor 1/2.
A long diffusive conductor has density (g/2) T^(-1) (1-T)^(-1/2) and 1/3.
Symbols: g = sum of T; N = number of open channels; tau = g/N;
F = 1 - sum(T^2)/sum(T); R = radius of the semicircle density of gamma;
gamma0 = its centre (mean barrier); s = diffusive length in units where
1/tau grows by s.  Model tests use hbar = m = 1; the example uses SI.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

rng = np.random.default_rng(20)


def fano(T):
    return 1 - np.sum(T**2) / np.sum(T)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---------- ideal densities: sheet by gamma and by T = sin(a)^2,
# diffusive conductor by T = 1/cosh(x)^2
flat1 = quad(lambda x: 1 / (1 + x * x), -np.inf, np.inf)[0]
# density (1/pi) T^(-3/2)(1-T)^(-1/2): moments with T = sin(a)^2
m1 = quad(lambda a: 2 / np.pi, 0, np.pi / 2)[0]
m2 = quad(lambda a: 2 / np.pi * np.sin(a)**2, 0, np.pi / 2)[0]
d1 = quad(lambda x: np.cosh(x)**-2, 0, 40)[0]
d2 = quad(lambda x: np.cosh(x)**-4, 0, 40)[0]
assert abs(flat1 - np.pi) < 1e-8 and abs(m1 - 1) < 1e-10
F_sheet, F_diff = 1 - m2 / m1, 1 - d2 / d1
assert abs(F_sheet - 0.5) < 1e-8 and abs(F_diff - 1 / 3) < 1e-8
show("Ideal sheet Fano factor", F_sheet)
show("Ideal diffusive Fano factor", F_diff)


# ---------- microscopic sheet in a strip, closed channels included
def strip(M, energy=0.3):
    n = np.arange(1, M + 1)
    q = np.pi * n / (M + 1)
    U = np.sqrt(2 / (M + 1)) * np.sin(np.outer(n, q))
    eps = 1 - np.cos(q)
    n_open = int(np.sum(eps < energy))
    return U, eps, n_open, np.sqrt(2 * np.abs(energy - eps))


def sheet_T(v, geometry):
    U, eps, n, k = geometry
    V = U.T @ (v[:, None] * U)
    closed = V[n:, n:] + np.diag(k[n:])
    Veff = V[:n, :n] - V[:n, n:] @ np.linalg.solve(closed, V[n:, :n])
    Gamma = Veff / np.sqrt(np.outer(k[:n], k[:n]))
    return 1 / (1 + np.linalg.eigvalsh((Gamma + Gamma.T) / 2)**2)


# independent road: slab of small thickness d solved as a wave problem
geo = strip(24)
U, eps, n, k = geo
v = rng.uniform(-3, 3, 24)
d = 1e-6
A = 2 * (U.T @ (v[:, None] * U) / d + np.diag(eps - 0.3))
Z, one = np.zeros((24, 24)), np.eye(24)
P = expm(np.block([[Z, one * d], [A * d, Z]]))
P11, P12, P21, P22 = P[:24, :24], P[:24, 24:], P[24:, :24], P[24:, 24:]
iq = np.diag(1j * np.where(np.arange(24) < n, k, 1j * k))
left = np.block([[one, -(P11 - P12 @ iq)], [iq, -(P21 - P22 @ iq)]])
right = np.vstack([P11 + P12 @ iq, P21 + P22 @ iq])[:, :n]
c = np.linalg.solve(left, right)[:n]
t = np.sqrt(k[:n])[:, None] * c / np.sqrt(k[:n])[None, :]
T_slab = np.sort(np.linalg.svd(t, compute_uv=False)**2)
slab_error = np.max(np.abs(T_slab - np.sort(sheet_T(v, geo))))
assert slab_error < 1e-3
show("Slab against sheet, largest T difference", slab_error, "", 2)

geo = strip(200)
T_mixed = np.concatenate(
    [sheet_T(rng.uniform(-10, 10, 200), geo) for _ in range(200)])
T_repel = np.concatenate(
    [sheet_T(rng.uniform(0, 20, 200), geo) for _ in range(60)])
F_mixed, F_repel = fano(T_mixed), fano(T_repel)
assert abs(F_mixed - 0.5) < 0.04
assert F_repel > 0.8
show("Random sheet: open channels", geo[2])
show("Random sheet: mean transmission", T_mixed.mean(), "", 3)
show("Random sheet, both signs: F", F_mixed, "", 3)
show("Random sheet, repulsive only: F", F_repel, "", 3)
for T0 in (0.5, 0.01):
    count = np.sum(T_mixed > T0) / T_mixed.sum()
    law = 2 / np.pi * np.sqrt(1 / T0 - 1)
    assert abs(count / law - 1) < 0.12
    print(f"Sheet channels T>{T0} per g: {count:.3f}, law {law:.3f}")


# ---------- Gaussian Gamma: semicircle, with and without mean barrier
def hermitian(N, R):
    X = rng.normal(size=(N, N)) + 1j * rng.normal(size=(N, N))
    X /= np.sqrt(2)
    return (X + X.conj().T) / 2 * R / np.sqrt(2 * N)


def semicircle(R, gamma0=0.0):
    z = 1j - gamma0
    root = np.sqrt(z - R) * np.sqrt(z + R)
    G = 2 / (z + root)
    mean = -G.imag
    square = 0.5 * (-G.imag + (-G / root).real)
    return mean, 1 - square / mean


for centre in (0.0, 6.0):
    T = np.concatenate([1 / (1 + (centre + np.linalg.eigvalsh(
        hermitian(300, 12.0)))**2) for _ in range(4)])
    mean, F = semicircle(12.0, centre)
    assert abs(T.mean() / mean - 1) < 0.04 and abs(fano(T) - F) < 0.02
    if centre == 0:
        assert abs(mean - 2 / (1 + np.sqrt(145))) < 1e-12
        assert abs(fano(T) - (1 - mean) / (2 - mean)) < 0.02
        show("Gaussian Gamma, R=12: tau", mean)
        show("Gaussian Gamma, R=12: F formula", F)
        show("Gaussian Gamma, R=12: F sampled", fano(T))
F_in, F_out = semicircle(40.0, 20.0)[1], semicircle(40.0, 60.0)[1]
assert abs(F_in - 0.5) < 0.03 and F_out > 0.95
show("R=40, mean barrier gamma0=20: F", F_in)
show("R=40, mean barrier gamma0=60: F", F_out)

# ---------- evolution equation: explicit traces against derivative form
z = sp.symbols("z")
spectrum = [sp.Rational(1, 5), sp.Rational(1, 2), sp.Rational(9, 10)]


def tr(f):
    return sum(f(T) for T in spectrum) / len(spectrum)


tau_s = tr(lambda T: T)
drift = -tr(lambda T: ((1 + tau_s) * T - tau_s) / (z - T)**2)
spread = (tr(lambda T: (1 - T) / (z - T)**2) * tr(lambda T: T**2 / (z - T))
          + tr(lambda T: T**2 / (z - T)**2) * tr(lambda T: (1 - T) / (z - T)))
res = tr(lambda T: 1 / (z - T))
compact = -sp.diff((1 - z) * (1 - z * res)**2, z)
for point in (2, 3, sp.Rational(-7, 3), sp.Rational(11, 10)):
    assert sp.simplify((drift + spread - compact).subs(z, point)) == 0


# ---------- full multiple scattering through many random slices
def add_slices(r, number, delta):
    N = len(r)
    for _ in range(number):
        rho = rng.normal(size=(N, N)) + 1j * rng.normal(size=(N, N))
        rho *= np.sqrt(delta / (2 * N))
        a, sv, bh = np.linalg.svd(rho)
        through = np.sqrt(1 - sv**2)
        t_in = (bh.conj().T * through) @ bh
        t_out = (a * through) @ a.conj().T
        inner = np.linalg.solve(np.eye(N) + rho.conj().T @ r, t_in)
        r = rho + t_out @ r @ inner
    return r


def T_from_r(r):
    return 1 - np.linalg.eigvalsh(r.conj().T @ r)


N, delta = 60, 0.04
step = delta / (1 - delta)
T_d = np.concatenate([T_from_r(add_slices(np.zeros((N, N), complex),
                                         200, delta)) for _ in range(6)])
tau_d = T_d.mean()
assert abs(tau_d * (1 + 200 * step) - 1) < 0.06
assert abs(fano(T_d) - (1 - tau_d**3) / 3) < 0.02
phi = 2.0
zz = 1 / np.sin(phi / 2)**2
w_num = np.mean(T_d / (zz - T_d)) / np.tan(phi / 2)
s_d = 1 / tau_d - 1
w_law = brentq(lambda w: 2 * np.arctan(w) + 2 * s_d * w - phi, 0, 2)
assert abs(w_num / w_law - 1) < 0.04
show("Diffusive stack: tau", tau_d, "", 3)
show("Diffusive stack: F sampled", fano(T_d), "", 3)
show("Diffusive stack: F formula", (1 - tau_d**3) / 3, "", 3)
for T0 in (0.5, 0.01):
    count = np.sum(T_d > T0) / T_d.sum()
    law = np.arccosh(1 / np.sqrt(T0))
    assert abs(count / law - 1) < 0.12
    print(f"Diffusive channels T>{T0} per g: {count:.3f}, law {law:.3f}")

T_c = []
for _ in range(14):
    t_sheet = np.linalg.inv(np.eye(N) + 1j * hermitian(N, 12.0))
    T_c.append(T_from_r(add_slices(t_sheet - np.eye(N), 48, delta)))
T_c = np.concatenate(T_c)
tau_1, F_1 = semicircle(12.0)
F_cross = 1 / 3 + (F_1 - 1 / 3) * (T_c.mean() / tau_1)**3
assert abs(1 / T_c.mean() / (1 / tau_1 + 48 * step) - 1) < 0.06
assert abs(fano(T_c) - F_cross) < 0.02
show("Sheet plus diffusive: F sampled", fano(T_c), "", 3)
show("Sheet plus diffusive: F formula", F_cross, "", 3)

# ---------- worked example: silicide on heavily doped n-type silicon
e, hbar, h, kB = const.e, const.hbar, const.h, const.k
m_l, m_t, eps_r = 0.92, 0.19, 11.7
doping = 2e26              # m^-3
rho_c = 2e-13              # ohm m^2
side = 20e-9               # m
bias = 0.020               # V
phi_b = 0.6                # V, rough barrier
rho_bulk, L = 3e-6, 20e-9  # ohm m, m
area = side**2
m_dos = (m_l * m_t**2)**(1 / 3) * const.m_e
kF = (3 * np.pi**2 * doping / 6)**(1 / 3)
xi = (hbar * kF)**2 / (2 * m_dos) / e
m_sum = (2 * m_t + 4 * np.sqrt(m_t * m_l)) * const.m_e
density = m_sum * xi * e / (2 * np.pi * hbar**2)
rho_sharvin = h / (2 * e**2) / density
tau_c = rho_sharvin / rho_c
F_c = (1 - tau_c) / (2 - tau_c)
conductance = area / rho_c
current = conductance * bias
show("Doping", doping * 1e-6, "cm^-3")
show("Contact resistivity", rho_c * 1e4, "ohm cm2")
show("Contact side", side * 1e9, "nm")
show("Bias", bias * 1e3, "mV")
show("Fermi energy above band edge", xi, "eV", 3)
show("Open channels in contact, area estimate", density * area, "", 3)
show("Ballistic-limit resistivity", rho_sharvin * 1e4, "ohm cm2", 3)
show("Mean transmission", tau_c, "", 3)
show("Contact resistance", 1 / conductance, "ohm")
show("Contact Fano factor, no mean barrier, equal leads", F_c, "", 3)
show("Current", current * 1e6, "uA")
show("Zero-temperature shot noise", 2 * e * F_c * current, "A2/Hz", 3)

s_bulk = rho_bulk * L / rho_sharvin
tau_tot = 1 / (1 / tau_c + s_bulk)
F_tot = 1 / 3 + (F_c - 1 / 3) * (tau_tot / tau_c)**3
show("Series silicon resistivity", rho_bulk * 100, "ohm cm")
show("Series silicon length", L * 1e9, "nm")
show("Series silicon resistance-area", rho_bulk * L * 1e4, "ohm cm2", 3)
show("Fano factor with series silicon", F_tot, "", 3)


# size of neglected effects
def noise(temp):
    x = e * bias / (2 * kB * temp)
    return 2 * conductance * (2 * kB * temp * (1 - F_c)
                              + F_c * e * bias / np.tanh(x))


def noise_integrand(u, x):
    f1 = 0.5 * (1 - np.tanh((u - x) / 2))
    f2 = 0.5 * (1 - np.tanh((u + x) / 2))
    return f1 * (1 - f1) + f2 * (1 - f2) + F_c * (f1 - f2)**2


x300 = e * bias / (2 * kB * 300)
S_quad = 2 * conductance * kB * 300 * quad(
    noise_integrand, -40, 40, args=(x300,))[0]
assert abs(S_quad / noise(300) - 1) < 1e-6
show("Noise at 4 K", noise(4), "A2/Hz", 3)
show("Noise at 300 K", noise(300), "A2/Hz", 3)
show("Equilibrium noise at 300 K", 4 * kB * 300 * conductance, "A2/Hz", 3)
show("Bias over Fermi energy", bias / xi, "", 2)


def barrier_T(height, mass):
    bend = height + xi
    width = np.sqrt(2 * eps_r * const.epsilon_0 * bend / (e * doping))
    end = width * (1 - np.sqrt(xi / bend))

    def kappa(x):
        U = max(bend * (1 - x / width)**2 - xi, 0)
        return np.sqrt(2 * mass * const.m_e * e * U) / hbar
    action = quad(lambda y: kappa(y * end) * end, 0, 1)[0]
    return np.exp(-2 * action), width


T_b, width = barrier_T(phi_b, m_t)
field = 2 * (phi_b + xi) / width
lowering = np.sqrt(e * field / (4 * np.pi * eps_r * const.epsilon_0))
show("Assumed barrier height", phi_b, "eV")
show("Depletion width", width * 1e9, "nm", 3)
show("Uniform barrier WKB T, light mass", T_b, "", 2)
show("Uniform barrier WKB T, heavy mass", barrier_T(phi_b, m_l)[0], "", 2)
show("Interface field", field * 1e-8, "MV/cm", 2)
show("Image-force lowering", lowering, "eV", 2)
T_low = barrier_T(max(phi_b - lowering, 0.01), m_t)[0]
show("WKB T with whole barrier lowered (overestimate)", T_low, "", 2)

gamma0 = np.sqrt(1 / T_b - 1)
radii = np.linspace(0.5, 60, 600)
peak = radii[np.argmax([semicircle(R, gamma0)[0] for R in radii])]
show("Mean barrier gamma0", gamma0, "", 3)
for low, high in ((0.01, peak), (peak, 500.0)):
    R = brentq(lambda x: semicircle(x, gamma0)[0] - tau_c, low, high)
    F = semicircle(R, gamma0)[1]
    print(f"Same resistance with disorder R={R:.2f}: F={F:.3f}")
dos = 1.5 * doping / (xi * e)
diffusivity = 1 / (rho_bulk * e**2 * dos)
show("Diffusion time in series silicon", L**2 / diffusivity * 1e12, "ps", 2)
print("ALL CHECKS PASSED")
```

Printed output:

```
Ideal sheet Fano factor: 0.5
Ideal diffusive Fano factor: 0.3333
Slab against sheet, largest T difference: 8.1e-07
Random sheet: open channels: 50
Random sheet: mean transmission: 0.0849
Random sheet, both signs: F: 0.461
Random sheet, repulsive only: F: 0.938
Sheet channels T>0.5 per g: 0.689, law 0.637
Sheet channels T>0.01 per g: 5.720, law 6.334
Gaussian Gamma, R=12: tau: 0.1534
Gaussian Gamma, R=12: F formula: 0.4585
Gaussian Gamma, R=12: F sampled: 0.4583
R=40, mean barrier gamma0=20: F: 0.4857
R=40, mean barrier gamma0=60: F: 0.9992
Diffusive stack: tau: 0.105
Diffusive stack: F sampled: 0.34
Diffusive stack: F formula: 0.333
Diffusive channels T>0.5 per g: 0.847, law 0.881
Diffusive channels T>0.01 per g: 3.045, law 2.993
Sheet plus diffusive: F sampled: 0.396
Sheet plus diffusive: F formula: 0.386
Doping: 2e+20 cm^-3
Contact resistivity: 2e-09 ohm cm2
Contact side: 20 nm
Bias: 20 mV
Fermi energy above band edge: 0.117 eV
Open channels in contact, area estimate: 201
Ballistic-limit resistivity: 2.56e-10 ohm cm2
Mean transmission: 0.128
Contact resistance: 500 ohm
Contact Fano factor, no mean barrier, equal leads: 0.466
Current: 40 uA
Zero-temperature shot noise: 5.97e-24 A2/Hz
Series silicon resistivity: 0.0003 ohm cm
Series silicon length: 20 nm
Series silicon resistance-area: 6e-10 ohm cm2
Fano factor with series silicon: 0.394
Noise at 4 K: 6.21e-24 A2/Hz
Noise at 300 K: 3.39e-23 A2/Hz
Equilibrium noise at 300 K: 3.31e-23 A2/Hz
Bias over Fermi energy: 0.17
Assumed barrier height: 0.6 eV
Depletion width: 2.15 nm
Uniform barrier WKB T, light mass: 0.068
Uniform barrier WKB T, heavy mass: 0.0027
Interface field: 6.7 MV/cm
Image-force lowering: 0.29 eV
WKB T with whole barrier lowered (overestimate): 0.29
Mean barrier gamma0: 3.7
Same resistance with disorder R=3.28: F=0.703
Same resistance with disorder R=13.98: F=0.463
Diffusion time in series silicon: 0.49 ps
ALL CHECKS PASSED
```
